# Van der Waals attraction of shallow donors and excitons from hydrogen

## Problem

A shallow donor in a semiconductor is an electron bound weakly to a singly charged impurity. Its orbit spans many lattice cells, so in the simplest model, with an isotropic band and a pure screened Coulomb potential, the host enters through two numbers: the effective mass $m$ of the electron and the static relative permittivity $\varepsilon$.

(a) Two neutral donors in their ground states are a distance $R$ apart, much larger than their orbits. Find their van der Waals attraction by rescaling the result for two hydrogen atoms.

(b) Do the same for two excitons, each a bound electron and hole.

(c) Evaluate the attraction for donors in silicon and GaAs and for an exciton in GaAs, and judge how far the numbers can be trusted.

Use these rough, rounded inputs, with masses in units of the free electron mass. Silicon: $\varepsilon=12$; the electron mass is $m_l=0.92$ along the axis of a conduction valley and $m_t=0.19$ across it. GaAs: $\varepsilon=13$, electron mass $m_e=0.067$, and a single hole mass $m_h=0.5$.

The algebra is in atomic units, where $\hbar$, the electron charge and the free electron mass equal 1. Numbers are in eV and Å.

## Solution

### One donor is a rescaled hydrogen atom

With the impurity at the origin, the electron has the Hamiltonian

$$H=\frac{p^2}{2m}-\frac{1}{\varepsilon r}.$$

Put $\mathbf r=a^*\boldsymbol\rho$, so that $p^2=p_\rho^2/a^{*2}$. The kinetic term becomes $p_\rho^2/(2ma^{*2})$ and the potential $-1/(\varepsilon a^*\rho)$. The two prefactors agree if $1/(ma^{*2})=1/(\varepsilon a^*)$, which gives

$$a^*=\frac{\varepsilon}{m},\qquad E^*=\frac{1}{\varepsilon a^*}=\frac{m}{\varepsilon^2},\qquad H=E^*\left(\frac{p_\rho^2}{2}-\frac1\rho\right).$$

The bracket is the hydrogen Hamiltonian. Every length of the donor is therefore $a^*$ times the hydrogen length in bohr, and every energy is $E^*$ times the hydrogen energy in hartree. The binding energy is $E^*/2$.

### The coupling of two neutral pairs

Let the centres of the two pairs be separated by $R$ along $z$. Charges $q$ of the first pair sit at displacements $\mathbf s$ from its centre, and charges $q'$ of the second at $\mathbf s'$ from its own. Their screened Coulomb energy is

$$V=\frac1\varepsilon\sum_{q,q'}\frac{qq'}{|\mathbf R+\mathbf u|},\qquad \mathbf u=\mathbf s'-\mathbf s .$$

For $u\ll R$,

$$\frac{1}{|\mathbf R+\mathbf u|}\approx\frac1R-\frac{u_z}{R^2}+\frac{3u_z^2-u^2}{2R^3}.$$

The first term is multiplied by the product of the total charges, which is zero. In the second, the part with $s_z$ is multiplied by the total charge of the second pair and the part with $s'_z$ by that of the first, so both vanish. In the third,

$$3u_z^2-u^2=(3s_z^2-s^2)+(3s_z'^2-s'^2)-6s_zs'_z+2\,\mathbf s\cdot\mathbf s'.$$

The two brackets vanish for the same reason. With the dipoles $\mathbf d=\sum q\,\mathbf s$ and $\mathbf d'=\sum q'\mathbf s'$, what remains is

$$V=\frac{\mathbf d\cdot\mathbf d'-3d_zd'_z}{\varepsilon R^3}.$$

For a donor the positive charge is at the centre, so $\mathbf d=-\mathbf r$. The two minus signs cancel in the product:

$$V=\frac{x_1x_2+y_1y_2-2z_1z_2}{\varepsilon R^3}.$$

### The second-order energy

The ground state has even parity, so its mean dipole is zero and $V$ gives no first-order energy. For the same reason, $V$ acting on the ground state leads to states in which both donors are excited. Let $\Delta_n$ be the excitation energy of state $n$ and $S_n=|\langle n|x|0\rangle|^2$ its squared dipole matrix element along one axis.

The operators $x$, $y$ and $z$ lead from the spherical ground state to different excited states. The three products in $V$ therefore have no common final state, and their squares add with weights $1$, $1$ and $(-2)^2=4$:

$$E=-\frac{C_6}{R^6},\qquad C_6=\frac{6}{\varepsilon^2}\sum_{n,k}\frac{S_nS_k}{\Delta_n+\Delta_k}.\tag{1}$$

For hydrogen ($m=\varepsilon=1$) the size of this sum can be bracketed by hand. First, completeness gives $\sum S_n=\langle x^2\rangle=\langle r^2\rangle/3=1$, since $\langle r^2\rangle=4\int_0^\infty r^4e^{-2r}dr=3$. Second, $[h,x]=-ip_x$ for the hydrogen Hamiltonian $h$, so $[x,[h,x]]=-i[x,p_x]=1$. The ground-state mean of this double commutator is $2\langle x(h-E_0)x\rangle=2\sum\Delta_nS_n$. Hence $\sum\Delta_nS_n=\tfrac12$.

The $S_n$ thus act as normalized weights with mean excitation energy $\tfrac12$. The function $1/(\Delta_n+\Delta_k)$ is convex, so its average is at least its value at the mean, which is 1. This gives $C_6\ge6$. The lowest excitation, from $1s$ to $2p$, costs $\tfrac12-\tfrac18=\tfrac38$, so no denominator is below $\tfrac34$ and $C_6\le8$. The numerical sum gives $C_6^{\rm H}=6.499$, or $3.883$ eV Å$^6$.

### Answer to (a)

In (1), replace $S$ by $a^{*2}S^{\rm H}$ and $\Delta$ by $E^*\Delta^{\rm H}$:

$$C_6=\frac{a^{*4}}{\varepsilon^2E^*}\,C_6^{\rm H}.$$

Since $E^*=1/(\varepsilon a^*)$, we have $1/\varepsilon^2=E^{*2}a^{*2}$. Therefore

$$C_6=C_6^{\rm H}E^*a^{*6}=C_6^{\rm H}\,\frac{\varepsilon^4}{m^5}.\tag{2}$$

Two comparisons with hydrogen follow. At the same $R$, the attraction is larger by $\varepsilon^4/m^5$, because large orbits are easily polarized. At the same $R/a^*$, it is smaller by $E^*=m/\varepsilon^2$, because every energy has shrunk. As a test of (2), $C_6$ was also computed on a radial grid directly with the GaAs donor parameters; the two values agree to better than 0.1%.

### Answer to (b)

For an exciton, let $\mathbf r=\mathbf r_e-\mathbf r_h$, $M=m_e+m_h$, and let $\mathbf P$ and $\mathbf p$ be the total and relative momenta. Then $\mathbf p_e=\mathbf p+(m_e/M)\mathbf P$ and $\mathbf p_h=-\mathbf p+(m_h/M)\mathbf P$. In the kinetic energy the cross terms are $+\mathbf p\cdot\mathbf P/M$ and $-\mathbf p\cdot\mathbf P/M$, which cancel:

$$\frac{p_e^2}{2m_e}+\frac{p_h^2}{2m_h}=\frac{P^2}{2M}+\frac{p^2}{2\mu},\qquad \frac1\mu=\frac1{m_e}+\frac1{m_h}.$$

The internal motion is that of a donor with mass $\mu$. Measured from the centre of mass, the electron is at $(m_h/M)\mathbf r$ and the hole at $-(m_e/M)\mathbf r$. The dipole is

$$\mathbf d=-\frac{m_h}{M}\mathbf r-\frac{m_e}{M}\mathbf r=-\mathbf r,$$

however the mass is shared. With the centres of mass held fixed, (2) therefore applies with $m$ replaced by $\mu$. For $\varepsilon=1$ and two particles of free electron mass, $\mu=\tfrac12$ and $C_6$ is $2^5=32$ times that of hydrogen.

### Numbers for (c)

Silicon needs one mass before (2) can be used. Split its inverse mass tensor into an isotropic part $1/m$ and a traceless part $D$, so that

$$\frac1m=\frac13\left(\frac2{m_t}+\frac1{m_l}\right),\qquad m=0.258 .$$

To first order, $D$ changes the energy by $\tfrac12\sum_aD_{aa}\langle p_a^2\rangle$. In a spherical state all three $\langle p_a^2\rangle$ are equal, so this is proportional to the trace of $D$ and vanishes. The orientation-averaged $C_6$ is a scalar, and a scalar linear in $D$ can again be nothing but a multiple of its trace. This choice of $m$ is thus correct to first order in the anisotropy.

For the GaAs donor, the factor in (2) is $13^4/0.067^5=2.1\times10^{10}$, so

$$C_6=3.883\times2.115\times10^{10}=8.2\times10^{10}\ \text{eV Å}^6,$$

or $1.4\times10^{11}$ atomic units. At $R=20a^*$, with $E^*=0.01079$ eV,

$$E=-\frac{6.499\times0.01079\ \text{eV}}{20^6}=-1.1\times10^{-9}\ \text{eV}.$$

The other rows follow in the same way, with $\mu=0.0591$ for the exciton.

| Case | $a^*$ (Å) | Binding (eV) | $C_6$ (eV Å$^6$) | $E$ at $20a^*$ (eV) |
|---|---:|---:|---:|---:|
| Si donor, one mass | 24.6 | 0.0244 | $7.0\times10^{7}$ | $-5.0\times10^{-9}$ |
| GaAs donor | 103 | 0.0054 | $8.2\times10^{10}$ | $-1.1\times10^{-9}$ |
| GaAs exciton | 116 | 0.0048 | $1.5\times10^{11}$ | $-9.7\times10^{-10}$ |

In this one-mass estimate, $C_6$ of the GaAs donor is about 1200 times that of the silicon donor, mostly through the fifth power of the mass. At $20a^*$ the order is reversed, because the distance has been scaled too: it is 492 Å in silicon and 2054 Å in GaAs. With $m_h=0.5$, the $C_6$ of the exciton exceeds that of the GaAs donor by the factor $(m_e/\mu)^5=1.9$; this factor is sensitive to the hole mass, as discussed under Inputs.

The coefficients are enormous, yet the energies are tiny. The thermal energy at 1 K is $8.6\times10^{-5}$ eV, tens of thousands of times larger than the GaAs donor value at $20a^*$.

## How good is the silicon value?

### Mass anisotropy

The first-order argument does not settle the matter, since $m_l$ is nearly five times $m_t$. The donor with the full anisotropic kinetic energy was therefore solved numerically in a basis of radial functions and spherical harmonics.

Silicon has six valleys, two along each cubic axis, and the donor ground state is taken as their fully symmetric combination. The smooth potential $V$ does not move an electron between valleys. Each of the 36 valley pairs then contributes separately to the second-order energy, with weight $1/36$. This takes the excited states to be unsplit by coupling between valleys. It also needs the symmetric state to lie below the other valley combinations by much more than the interaction energy. Without any coupling between valleys the six valley states are degenerate, and the interaction, including the $R^{-5}$ coupling of the valley quadrupoles, would mix them. The separation has to come from the impurity core discussed below, and it is assumed here.

For a general direction $\mathbf n$ of the separation, the coupling along axes $a$ and $b$ is $T_{ab}=\delta_{ab}-3n_an_b$, and $\sum_{ab}T_{ab}^2=3-6+9=6$. Along any cubic axis, one third of the valleys present their long axis and two thirds a transverse one. In (1), excitations polarized along the valley axis therefore enter with weight $\tfrac13$ and transverse ones with weight $\tfrac23$. The factor 6 survives and $C_6$ does not depend on direction. The quadrupole moment of each valley's charge cloud is a traceless tensor, and it averages to zero over the three axes, so the symmetric state has no permanent quadrupole.

The result is a binding energy of 0.0282 eV and $C_6=3.8\times10^7$ eV Å$^6$, which is 0.54 of the one-mass estimate. Used in (2), a mass of 0.292 would reproduce this coefficient. That is 13% above 0.258, and $1.13^{-5}=0.54$: a modest change of mass nearly halves $C_6$. The mass that reproduces the binding energy, 0.298, is close by; put into (2), it would give a $C_6$ about 10% below the anisotropic value.

### The impurity core

Phosphorus donors in silicon are bound by roughly 0.045 eV, more than this model gives. Other donor species have different binding energies, so the numbers below refer to this one value. Near the impurity the potential is not a screened Coulomb potential, and the symmetric combination of valleys feels the difference. To estimate the effect, an attractive well $-U e^{-r/w}$ was added and its depth $U$ fitted to 0.045 eV.

| Silicon model | $C_6$ (eV Å$^6$) |
|---|---:|
| One mass | $7.0\times10^{7}$ |
| Anisotropic masses | $3.8\times10^{7}$ |
| With core well, $w=5.3$ Å | $5\times10^{6}$ |
| With core well, $w=2.6$ Å | $4\times10^{6}$ |

The two values with a core are given to one digit, because the basis resolves the narrow well only coarsely: a converged basis lowers the value for $w=2.6$ Å from $4.2\times10^6$ to $3.9\times10^6$, and that for $w=5.3$ Å from $4.7\times10^6$ to $4.6\times10^6$. The ranges quoted below allow for this. The core lowers $C_6$ by a further factor of roughly eight to ten. Formula (1) shows two ways in which this can happen: a more tightly bound electron has smaller dipole matrix elements, and its excitation energies are larger. Their separate shares were not calculated. Halving the width changes the result by less than a fifth, so for this exponential well the width matters much less than the increase in binding energy; other shapes were not tried. For silicon, pure rescaling thus overestimates $C_6$ by a factor of roughly 15 to 18 relative to the model with a core.

For GaAs no core well was fitted to a measured binding energy. A first-order estimate suggests a weaker effect. A short-range well shifts the energy in proportion to the electron density at the impurity, hence to $a^{*-3}$. Relative to $E^*$ the shift goes as $(m/\varepsilon)^3(\varepsilon^2/m)=m^2/\varepsilon$. For the same weak well of negligible range, this is about 16 times smaller in GaAs than in silicon with the one-mass value $m=0.258$. The wells fitted above are neither weak nor of negligible range. At finite range the first-order shift is $8U/(2+a^*/w)^3$, and the factor falls to about 7 for $w=5.3$ Å and 10 for $w=2.6$ Å. It is only a rough guide, and the core may still matter in GaAs: a well of width 2.6 Å that raises the binding by only $10^{-4}$ eV, or 2%, lowers $C_6$ by about 9%.

## Where the rescaling applies

**Static screening.** In hydrogen $\sum S_n=1$, so one common excitation energy $\bar\Delta$ in (1) would give $C_6^{\rm H}=3/\bar\Delta$. Rescaled, $\bar\Delta=3E^*/C_6^{\rm H}=0.46E^*$. For the GaAs donor this is 0.005 eV, well below the polar lattice vibrations at roughly 0.036 eV, so the lattice can follow and the static $\varepsilon$ is appropriate. The sum also contains excitations above the vibration energy, for which it is not; their share was not evaluated.

**Distance.** The hydrogen-like orbitals decay as $e^{-r/a^*}$, so exchange between the pairs falls roughly as $e^{-2R/a^*}$, apart from powers of $R/a^*$. At $20a^*$ this exponential is $4\times10^{-18}$, against $6.5/20^6=10^{-7}$ for the attraction, both in units of $E^*$. At shorter distances the overlap grows exponentially and $-C_6/R^6$ no longer describes the interaction; where this happens depends on the omitted powers of $R/a^*$ and was not calculated. Higher multipoles add terms with further powers of $a^*/R$, which are left out of the table. For two hydrogen atoms the next term is $-C_8/R^8$ with $C_8=124.4$ in atomic units. Rescaled to one-mass donors, it adds $124.4/(6.499\times20^2)$, or about 5%, to the attraction at $20a^*$.

**Retardation.** Formula (1) treats the Coulomb coupling as instantaneous. This requires $R$ to be small compared with $c/(\sqrt\varepsilon\,\bar\Delta)$, where $c$ is the speed of light. That length is about $1.1\times10^5$ Å for the GaAs donor and $2.5\times10^4$ Å for the one-mass silicon donor, far beyond the distances in the table.

**Inputs.** Small relative changes in the parameters give $\delta C_6/C_6=4\,\delta\varepsilon/\varepsilon-5\,\delta m/m$. An error of 5% in the mass alone shifts $C_6$ by about 25%. The exciton value also rests on describing the hole by a single isotropic mass and on neglecting the recoil of the exciton centres. The mass 0.5 is that of the heavy hole. By the trace argument used for silicon, the inverse mass should be averaged over the heavy and light hole bands, which gives roughly $1/m_h\approx7$ and $\mu\approx0.046$. The $C_6$ of the exciton is then about 3.6 times the tabulated value and about 7 times that of the donor. A measured exciton binding of roughly 0.0042 eV, read with $\varepsilon=13$, points to a $C_6$ about twice the tabulated value. The exciton entry is therefore probably low by a factor of two to four. The numerical output below lists the computed values; their extra digits are finer than the rough inputs justify.

## Computed results

```
Hydrogen C6 = 6.4990 atomic units = 3.883 eV A^6
Hydrogen polarizability = 4.5000 atomic units
Si inputs (rough): eps = 12, m_t = 0.19, m_l = 0.92 electron masses
GaAs inputs (rough): eps = 13, m_e = 0.067, m_h = 0.5 electron masses
Si one-mass value m = 0.2583 electron masses
GaAs exciton reduced mass = 0.0591 electron masses
Si donor, one mass: radius a* = 24.6 A
Si donor, one mass: energy unit E* = 0.04882 eV, binding = 0.02441 eV
Si donor, one mass: C6 = 7.000e+07 eV A^6 = 1.171e+08 atomic units
Si donor, one mass: C6 ratio to hydrogen = 1.803e+07
Si donor, one mass: R = 20 a* = 492 A, E = -4.957e-09 eV
Si donor, one mass: mean excitation energy = 0.02253 eV
Si donor, one mass: retardation length = 2.53e+04 A
GaAs donor: radius a* = 102.7 A
GaAs donor: energy unit E* = 0.01079 eV, binding = 0.00539 eV
GaAs donor: C6 = 8.215e+10 eV A^6 = 1.375e+11 atomic units
GaAs donor: C6 ratio to hydrogen = 2.115e+10
GaAs donor: R = 20 a* = 2054 A, E = -1.095e-09 eV
GaAs donor: mean excitation energy = 0.00498 eV
GaAs donor: retardation length = 1.10e+05 A
GaAs exciton: radius a* = 116.4 A
GaAs exciton: energy unit E* = 0.00951 eV, binding = 0.00476 eV
GaAs exciton: C6 = 1.541e+11 eV A^6 = 2.578e+11 atomic units
GaAs exciton: C6 ratio to hydrogen = 3.967e+10
GaAs exciton: R = 20 a* = 2329 A, E = -9.660e-10 eV
GaAs exciton: mean excitation energy = 0.00439 eV
GaAs exciton: retardation length = 1.25e+05 A
GaAs polar phonon energy (rough input) = 0.036 eV
GaAs donor C6, radial grid / scaling law = 1.00005
Fitted power of R from diagonalization = -6.00000
C6 ratio GaAs donor / Si one-mass donor = 1173.6
C6 ratio GaAs exciton / GaAs donor = 1.875
Si anisotropic: binding = 0.02818 eV
Si anisotropic: C6 = 3.773e+07 eV A^6 = 6.315e+07 atomic units
Si anisotropic C6 / one-mass C6 = 0.539
Si mass that reproduces binding = 0.2982 electron masses
Si mass that reproduces C6 = 0.2923 electron masses
Si measured donor binding (rough input) = 0.045 eV
Si with core well of width 2.65 A: C6 = 4.191e+06 eV A^6
  ratio to C6 without core well = 0.111
Si with core well of width 5.29 A: C6 = 4.675e+06 eV A^6
  ratio to C6 without core well = 0.124
Thermal energy at 1 K = 8.617e-05 eV
```
